# Two bands touching at Γ: does each have a mass tensor?

Two bands meet at $\mathbf k=0$ and separate quadratically. Your task is to infer the coefficients of their Hamiltonian from energy readings, and then to decide whether each band has an effective-mass tensor at the touching point.

## The readings

Set M stands for a doubly degenerate Γ state of monolayer MoS₂ without spin-orbit coupling. Set Q stands for a model monolayer whose rotation axis is fourfold instead of threefold. All readings are made for this exercise and rounded as data are.

Energies are measured from the touching energy. The direction of $\mathbf k=k(\cos\varphi,\sin\varphi)$ is counted from the $x$ axis, and $E_+\ge E_-$ at each $\mathbf k$.

| Set | $\varphi$ | $E_+$ (meV) | $E_-$ (meV) |
|---|---|---|---|
| M | $0$ | 111 | 50 |
| M | $\pi/4$ | 110 | 52 |
| Q | $0$ | 110 | 50 |
| Q | $\pi/4$ | 90 | 71 |

Each energy has an independent standard uncertainty $s=$ 1 meV. All readings share one wavevector magnitude, $k=$ 0.1 Å⁻¹, with standard uncertainty $\sigma_k=$ 0.001 Å⁻¹. An error in $k$ is therefore common to all of them.

## Step 1: Build the Hamiltonian

Take real, orthonormal states $X,Y$ at Γ that transform as $x,y$ under the rotation about the layer normal and under the mirror $y\to-y$. These symmetries are premises for both sets. For a local periodic potential, quasi-degenerate partitioning folds the remote states $l$ into the doublet. Its second-order part is

$$H_{ij}=\frac{\hbar^2k^2}{2m_0}\delta_{ij}+\frac{\hbar^2}{m_0^2}\sum_l\frac{(\mathbf k\cdot\mathbf p_{il})(\mathbf k\cdot\mathbf p_{lj})}{E_0-E_l}.$$

Here $E_0$ is the doublet energy and $m_0$ the free-electron mass.

**Pause.** Which Pauli matrices can appear?

With real states, every $\mathbf p_{il}$ is imaginary. The second-order matrix is then real and symmetric, so it contains $1$, $\sigma_z$ and $\sigma_x$, where $\sigma_z=|X\rangle\langle X|-|Y\rangle\langle Y|$ and $\sigma_x=|X\rangle\langle Y|+|Y\rangle\langle X|$.

A first-order term inside the doublet could contain $\sigma_y$ alone. The rotation leaves $\sigma_y$ unchanged, so its coefficient would have to be a linear function of $\mathbf k$ invariant under a threefold or fourfold rotation. Such a function is zero.

The mirror reverses $\sigma_x$, so the coefficient of $\sigma_x$ is proportional to $k_xk_y$. The other coefficients combine $k_x^2$ and $k_y^2$. Rotation invariance leaves $k^2$ for the unit matrix and removes $k^2\sigma_z$. The result is

$$H=ak^2+b(k_x^2-k_y^2)\sigma_z+2c\,k_xk_y\sigma_x .$$

We take this quadratic model to hold at the wavevector of the readings.

## Step 2: Find the energies

**Pause.** Before diagonalising, predict which combination of the two energies cannot depend on direction.

It is their sum, because the trace of $H$ is $2ak^2$. The traceless part squares to a multiple of the unit matrix, which gives

$$E_\pm=k^2\,[a\pm R(\varphi)],\qquad R=\sqrt{b^2\cos^22\varphi+c^2\sin^22\varphi}.$$

At $\varphi=0$ the radical is $|b|$, and at $\varphi=\pi/4$ it is $|c|$. Energies therefore reveal the magnitudes of $b$ and $c$ but not their signs.

## Step 3: Invert the readings

There are four readings in each set and three unknowns: $a$, $|b|$ and $|c|$.

**Pause.** How would you use all four readings for $a$?

Write $E_\pm^{0}$ and $E_\pm^{\pi/4}$ for the readings in the two directions. Least squares with equal weights gives

$$a=\frac{E_+^{0}+E_-^{0}+E_+^{\pi/4}+E_-^{\pi/4}}{4k^2},$$

$$|b|=\frac{E_+^{0}-E_-^{0}}{2k^2},\qquad |c|=\frac{E_+^{\pi/4}-E_-^{\pi/4}}{2k^2}.$$

The energy errors of these three estimates are uncorrelated, because sums and differences of independent readings with equal variance are uncorrelated. Their variances are $s^2/4k^4$, $s^2/2k^4$ and $s^2/2k^4$.

Now add the wavevector error. Each parameter $p$ is an energy combination divided by $k^2$, so a small error $\delta k$ shifts it by $-2p\,\delta k/k$. To first order,

$$\sigma_a^2=\frac{s^2}{4k^4}+\left(\frac{2a\sigma_k}{k}\right)^2,\qquad
\sigma_{|b|}^2=\frac{s^2}{2k^4}+\left(\frac{2b\sigma_k}{k}\right)^2,$$

and $|c|$ follows the same rule as $|b|$. The inferred values, in eV Å², are:

| Set | $a$ | $\lvert b\rvert$ | $\lvert c\rvert$ |
|---|---|---|---|
| M | 8.07 ± 0.17 | 3.05 ± 0.09 | 2.90 ± 0.09 |
| Q | 8.03 ± 0.17 | 3.00 ± 0.09 | 0.95 ± 0.07 |

In both sets the wavevector contributes more to $\sigma_a$ than the energies do.

The fourth reading supplies a check. The sum $E_++E_-$ should agree between the two directions, and the difference of the two sums has standard uncertainty $2s$. Taking the sum at $\pi/4$ minus the sum at $0$, the difference is 0.50 standard uncertainties for M and 0.50 for Q. Both sets pass within one standard uncertainty.

## Step 4: Ask whether a mass tensor exists

If an energy-ordered branch had a mass tensor at $\mathbf k=0$, its leading term would be a quadratic form in $\mathbf k$. Each branch here scales as $k^2$ along every ray, so the whole branch would equal that form.

**Pause.** Every quadratic form obeys the parallelogram law

$$E(\mathbf u+\mathbf v)+E(\mathbf u-\mathbf v)=2E(\mathbf u)+2E(\mathbf v).$$

What happens if $\mathbf u=(k,0)$ and $\mathbf v=(0,k)$?

The vectors on the left have squared length $2k^2$ and lie along diagonals, where $R=|c|$. Those on the right lie along the axes, where $R=|b|$. Left minus right is

$$\pm4k^2\,(|c|-|b|).$$

A mass tensor therefore requires $|b|=|c|$. Conversely, if $|b|=|c|$, then $R$ is constant and each branch is the quadratic form $(a\pm|b|)k^2$.

So the ordered branches have mass tensors at the touching point if and only if $|b|=|c|$. Otherwise they are non-analytic there, although their sum $2ak^2$ remains a quadratic form. The ordering matters: for $c=0$, the relabelled energies $ak^2\pm b(k_x^2-k_y^2)$ are quadratic forms, but they cross and exchange order.

## Step 5: Let the data vote

Compare the splittings $w=E_+-E_-$ in the two directions:

$$t=\frac{w^{\pi/4}-w^0}{2s}.$$

**Pause.** Why is $\sigma_k$ absent from this test?

Both splittings are taken at the same $k$, so $|b|=|c|$ predicts equal splittings whatever the value of $k$. Four independent readings enter with coefficients $\pm1$, which gives the standard uncertainty $2s$.

For M, $t=$ −1.50. The readings are compatible with $|b|=|c|$ within two standard uncertainties. For Q, $t=$ −20.5, which is more than ten standard uncertainties from equality.

Compatibility does not prove equality for M. Symmetry can settle the matter.

## Step 6: Let symmetry decide

Let $D_\theta$ be the $2\times2$ matrix that rotates $(X,Y)$ by $\theta$. Invariance requires $H(D_\theta\mathbf k)=D_\theta H(\mathbf k)D_\theta^{T}$. Inserting the model gives

$$H(D_\theta\mathbf k)-D_\theta H(\mathbf k)D_\theta^{T}=k^2(c-b)\sin2\theta\,\left[\sin2\varphi\,\sigma_z+\cos2\varphi\,\sigma_x\right].$$

**Pause.** Try $\theta=2\pi/3$ and then $\theta=\pi/2$. Which rotation constrains the coefficients?

For the threefold axis, $\sin2\theta=-\sqrt3/2$, so $c=b$. Reversing the sign of the basis state $Y$ changes $c$ to $-c$, so the statement independent of that choice is $|b|=|c|$. For the fourfold axis, $\sin2\theta=0$, and $b$ and $c$ remain independent.

The MoS₂ doublet therefore has a mass tensor in each branch within this model. The fourfold doublet inferred from Q does not.

## Step 7: Report the masses

For M, impose $|b|=|c|=g$ and repeat the least-squares fit. The estimate of $g$ is the mean of the two earlier estimates:

$$g=\frac{w^0+w^{\pi/4}}{4k^2}.$$

This gives $g=$ 2.98 ± 0.08 eV Å². Define the radial mass by $E=\hbar^2k^2/2m$. With $\bar E_\pm$ the mean of the two readings on a branch,

$$m_\pm=\frac{\hbar^2}{2(a\pm g)}=\frac{\hbar^2k^2}{2\bar E_\pm},\qquad
\left(\frac{\sigma_m}{m}\right)^2=\frac{s^2}{2\bar E_\pm^2}+\left(\frac{2\sigma_k}{k}\right)^2.$$

The exercise data yield $m_+=$ (0.345 ± 0.007) $m_0$ and $m_-=$ (0.747 ± 0.018) $m_0$. Both masses are isotropic.

For Q, the radial mass depends on direction. On the upper branch it is 0.346 $m_0$ at $\varphi=0$ and 0.423 $m_0$ at $\varphi=\pi/4$. Their ratio is $E_+^0/E_+^{\pi/4}=$ 1.222 ± 0.018, from which $k$ cancels.

**Pause.** Predict the upper energy of Q at $\varphi=\pi/8$ and the same $k$. Is it the average of the two upper readings?

There $\cos^22\varphi=\sin^22\varphi=1/2$, so the squares of the splittings are averaged:

$$E_+^{\pi/8}=\frac{E_+^{0}+E_-^{0}+E_+^{\pi/4}+E_-^{\pi/4}}{4}+\sqrt{\frac{(w^0)^2+(w^{\pi/4})^2}{8}}.$$

Differentiating with respect to the four readings and adding the squared contributions gives a standard uncertainty $s/\sqrt2$ to first order. The prediction is 102.5 ± 0.7 meV, whereas the average of the upper readings is 100.0 meV.

## Step 8: Follow the pseudospin

Define the pseudospin of the upper branch as $\mathbf n=(\langle\sigma_z\rangle,\langle\sigma_x\rangle)$. For $bc\ne0$,

$$\mathbf n=\frac{(b\cos2\varphi,\;c\sin2\varphi)}{R(\varphi)}.$$

**Pause.** How often does $\mathbf n$ turn while $\mathbf k$ circles the touching point once?

The angle $2\varphi$ advances by $4\pi$, so the vector $(b\cos2\varphi,c\sin2\varphi)$ traces its ellipse twice. The winding number is

$$\frac1{2\pi}\int_0^{2\pi}\frac{2bc}{b^2\cos^22\varphi+c^2\sin^22\varphi}\,d\varphi=2\,\mathrm{sgn}(bc).$$

The lower branch has pseudospin $-\mathbf n$ and the same winding. The sign depends on the sign chosen for $Y$, but the magnitude does not.

This separates two questions that are easy to merge. For M, the energies are analytic at $\mathbf k=0$, yet $\mathbf n$ approaches a different limit along different rays, so the eigenstates have no common limit there. For Q, the energies are non-analytic as well. Both doublets wind twice; the equality $|b|=|c|$ decides whether their branches have mass tensors.